# Spin-Orbit Quenching of the Linear E × e Jahn-Teller Distortion: verification in Python

```python
"""Linear E x e Jahn-Teller model with spin-orbit coupling.
Result under test: the static distortion vanishes at |zeta| / E_JT = 4.
K: force constant, F: linear coupling force, E_JT = F^2/(2K),
rho0 = F/K: distortion without spin-orbit coupling,
zeta: full spin-orbit splitting of the doublet at the symmetric geometry.
Orbital moment c = -<2 l_z s_z>, in units of hbar for l_z.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar

meV = 1e-3 * const.e
K = 100.0
F = 1.6e-9
mass = 20 * const.atomic_mass
E_JT = F**2 / (2 * K)
rho0 = F / K

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)


def angular_momentum(l):
    """Lx, Ly, Lz in the basis m = l, ..., -l (units of hbar)."""
    m = np.arange(l, -l - 1, -1)
    raising = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m).astype(complex)]


# Columns are the real orbitals px, py and dz2, dx2-y2.
p_pair = np.array([[-1, 1j], [0, 0], [1, 1j]]) / np.sqrt(2)
d_pair = np.zeros((5, 2), complex)
d_pair[2, 0] = 1
d_pair[[0, 4], 1] = 1 / np.sqrt(2)
l_p = [p_pair.conj().T @ L @ p_pair for L in angular_momentum(1)]
l_d = [d_pair.conj().T @ L @ d_pair for L in angular_momentum(2)]
assert np.allclose(l_p[0], 0) and np.allclose(l_p[1], 0)
assert np.allclose(l_p[2], sy)
assert all(np.allclose(L, 0) for L in l_d)
l_dot_s = sum(np.kron(L, s / 2) for L, s in zip(l_p, (sx, sy, sz)))
moment_operator = -np.kron(l_p[2], sz)


def hamiltonian(x, y, zeta):
    """Energy matrix in joule; x, y are displacements divided by rho0."""
    qx, qy = x * rho0, y * rho0
    elastic = K * (qx**2 + qy**2) / 2
    return (elastic * np.eye(4) + F * np.kron(qx * sz + qy * sx, one)
            + zeta * l_dot_s)


def levels(x, zeta, angle=0.0):
    return np.linalg.eigvalsh(
        hamiltonian(x * np.cos(angle), x * np.sin(angle), zeta))


def numerical_minimum(zeta):
    fit = minimize_scalar(lambda x: levels(x, zeta)[0] / E_JT,
                          bounds=(0, 2), method="bounded",
                          options={"xatol": 1e-10})
    return fit.x


def curvature(zeta, sheet):
    """Second difference at the symmetric geometry, in N/m."""
    h = 0.01
    return 2 * (levels(h, zeta)[sheet] - levels(0, zeta)[sheet]) / (h * rho0)**2


# Surfaces: formula against diagonalisation, in several directions.
for ratio in (0.7, -2.5, 6.0):
    zeta = ratio * E_JT
    for x in (0.3, 1.1):
        root = np.sqrt((F * x * rho0)**2 + zeta**2 / 4)
        elastic = K * (x * rho0)**2 / 2
        expected = elastic + root * np.array([-1, -1, 1, 1])
        for angle in (0.0, 0.8, 2.9):
            assert np.allclose(levels(x, zeta, angle) / E_JT,
                               expected / E_JT, atol=1e-11)

# Distorted minimum, energy gain, vertical gap and orbital moment.
for ratio in (0.5, 2.0, 3.5):
    zeta = ratio * E_JT
    x = numerical_minimum(zeta)
    energy, states = np.linalg.eigh(hamiltonian(x, 0, zeta))
    moment = np.vdot(states[:, 0], moment_operator @ states[:, 0]).real
    gain = (levels(0, zeta)[0] - energy[0]) / E_JT
    assert abs(x - np.sqrt(1 - (ratio / 4)**2)) < 1e-5
    assert abs(gain - (1 - ratio / 4)**2) < 1e-8
    assert abs((energy[2] - energy[0]) / E_JT - 4) < 1e-4
    assert abs(moment - ratio / 4) < 1e-4
    assert abs(numerical_minimum(-zeta) - x) < 1e-5

# Threshold from the change of sign of the numerical curvature.
# The finite step shifts the root by about 1e-4.
threshold = brentq(lambda r: curvature(r * E_JT, 0), 2, 7)
assert abs(threshold - 4) < 1e-3
for ratio in (3.0, 5.0):
    for sheet, sign in ((0, -1), (2, 1)):
        expected = K * (1 + sign * 4 / ratio)
        assert abs(curvature(ratio * E_JT, sheet) - expected) < 0.03

# No remote minimum at or above threshold; quartic growth at threshold.
scan = np.linspace(0, 4, 401)
for ratio in (4.0, 4.05, 6.0):
    surface = np.array([levels(x, ratio * E_JT)[0] for x in scan]) / E_JT
    assert np.all(np.diff(surface) > 0)
x = 0.05
quartic = (levels(x, 4 * E_JT)[0] - levels(0, 4 * E_JT)[0]) / (E_JT * x**4)
assert abs(quartic - 0.25) < 0.001

# Relax the nuclei for random electronic states of spin up.
rng = np.random.default_rng(4)
for ratio in (1.5, 5.0):
    for _ in range(4):
        orbital = rng.normal(size=2) + 1j * rng.normal(size=2)
        orbital /= np.linalg.norm(orbital)
        state = np.kron(orbital, [1, 0])
        c = np.vdot(state, moment_operator @ state).real

        def mean_energy(q):
            H = hamiltonian(q[0], q[1], ratio * E_JT)
            return np.vdot(state, H @ state).real / E_JT

        relaxed = minimize(mean_energy, [0.1, 0.1]).fun
        assert abs(relaxed - (-(1 - c**2) - ratio * c / 2)) < 1e-7

# Quantum nuclei: full vibronic Hamiltonian for spin up.
omega = np.sqrt(K / mass)
quantum = const.hbar * omega
length = np.sqrt(const.hbar / (mass * omega))


def vibronic_ground(zeta, max_quanta):
    """Orbital moment and rms displacement (m) of the ground state."""
    n = max_quanta + 1
    lower = np.diag(np.sqrt(np.arange(1, n)), 1)
    q = (lower + lower.T) / np.sqrt(2)
    nx, ny = np.divmod(np.arange(n * n), n)
    keep = np.flatnonzero(nx + ny <= max_quanta)
    pick = np.ix_(keep, keep)
    qx = np.kron(q, np.eye(n))[pick]
    qy = np.kron(np.eye(n), q)[pick]
    number = np.diag((nx + ny + 1.0)[keep])
    coupling = F * length / quantum
    H = (np.kron(number, one) + coupling * (np.kron(qx, sz) + np.kron(qy, sx))
         + zeta / (2 * quantum) * np.kron(np.eye(len(keep)), sy))
    vector = eigh(H, subset_by_index=[0, 0])[1][:, 0]
    pairs = vector.reshape(-1, 2)
    moment = -np.einsum("ni,ij,nj->", pairs.conj(), sy, pairs).real
    square = np.linalg.norm(qx @ pairs)**2 + np.linalg.norm(qy @ pairs)**2
    return moment, length * np.sqrt(square)


zeta_weak, zeta_strong = 200 * meV, 400 * meV
zeta_critical = 4 * E_JT
vibronic = [vibronic_ground(z, 24)
            for z in (zeta_weak, zeta_critical, zeta_strong)]
check = vibronic_ground(zeta_weak, 19)
assert np.allclose(check[0], vibronic[0][0], atol=1e-5)
assert abs(check[1] / vibronic[0][1] - 1) < 1e-5
assert vibronic[1][0] < 0.98 and vibronic[2][0] < 0.98
assert vibronic[2][1] > length

x_weak = numerical_minimum(zeta_weak)
energy, states = np.linalg.eigh(hamiltonian(x_weak, 0, zeta_weak))
moment_weak = np.vdot(states[:, 0], moment_operator @ states[:, 0]).real
gain_weak = levels(0, zeta_weak)[0] - energy[0]

print(f"force constant K = {K:.1f} N/m")
print(f"coupling force F = {F * 1e9:.2f} nN")
print(f"effective mass = {mass / const.atomic_mass:.1f} u")
print(f"E_JT = {E_JT:.4e} J")
print(f"E_JT = {E_JT / meV:.2f} meV")
print(f"rho0 without spin-orbit coupling = {rho0 * 1e12:.2f} pm")
print(f"threshold zeta/E_JT from numerical curvature = {threshold:.3f}")
print(f"threshold zeta = {zeta_critical:.4e} J")
print(f"threshold zeta = {zeta_critical / meV:.2f} meV")
print(f"quartic coefficient at threshold / E_JT = {quartic:.3f}")
print(f"weak case: zeta = {zeta_weak / meV:.1f} meV")
print(f"weak case: zeta/E_JT = {zeta_weak / E_JT:.3f}")
print(f"weak case: rho_min/rho0 = {x_weak:.4f}")
print(f"weak case: rho_min = {x_weak * rho0 * 1e12:.2f} pm")
print(f"weak case: energy gain = {gain_weak / meV:.2f} meV")
print(f"weak case: vertical gap = {(energy[2] - energy[0]) / meV:.2f} meV")
print(f"weak case: static orbital moment = {moment_weak:.4f} hbar")
print(f"strong case: zeta = {zeta_strong / meV:.1f} meV")
print(f"strong case: zeta/E_JT = {zeta_strong / E_JT:.3f}")
print(f"strong case: lower force constant = {curvature(zeta_strong, 0):.1f} N/m")
print(f"strong case: upper force constant = {curvature(zeta_strong, 2):.1f} N/m")
print(f"vibrational quantum = {quantum / meV:.2f} meV")
print(f"E_JT / vibrational quantum = {E_JT / quantum:.3f}")
print(f"uncoupled zero-point rms displacement = {length * 1e12:.2f} pm")
for name, (moment, rms) in zip(("weak", "threshold", "strong"), vibronic):
    print(f"vibronic {name}: orbital moment = {moment:.3f} hbar")
    print(f"vibronic {name}: rms displacement = {rms * 1e12:.2f} pm")
print("verified")
```

Printed output:

```
force constant K = 100.0 N/m
coupling force F = 1.60 nN
effective mass = 20.0 u
E_JT = 1.2800e-20 J
E_JT = 79.89 meV
rho0 without spin-orbit coupling = 16.00 pm
threshold zeta/E_JT from numerical curvature = 4.000
threshold zeta = 5.1200e-20 J
threshold zeta = 319.57 meV
quartic coefficient at threshold / E_JT = 0.250
weak case: zeta = 200.0 meV
weak case: zeta/E_JT = 2.503
weak case: rho_min/rho0 = 0.7799
weak case: rho_min = 12.48 pm
weak case: energy gain = 11.18 meV
weak case: vertical gap = 319.57 meV
weak case: static orbital moment = 0.6259 hbar
strong case: zeta = 400.0 meV
strong case: zeta/E_JT = 5.007
strong case: lower force constant = 20.1 N/m
strong case: upper force constant = 179.9 N/m
vibrational quantum = 36.12 meV
E_JT / vibrational quantum = 2.212
uncoupled zero-point rms displacement = 7.61 pm
vibronic weak: orbital moment = 0.679 hbar
vibronic weak: rms displacement = 13.30 pm
vibronic threshold: orbital moment = 0.860 hbar
vibronic threshold: rms displacement = 10.91 pm
vibronic strong: orbital moment = 0.912 hbar
vibronic strong: rms displacement = 10.05 pm
verified
```
